# Why vacancy energies of reducible oxides fall nearly linearly with U

## The decision: which U, and what it does to the answer

Before computing with DFT+U how easily a transition-metal or rare-earth oxide gives up oxygen, one must choose the Hubbard parameter \(U\) on the cation d or f shell. The choice moves the vacancy formation energy directly. If \(U\) is adjusted until that energy agrees with a measured reduction energy, the slope \(dE_f/dU\) decides how far \(U\) must move, and the adjustment absorbs every other error in the energy difference. The slope can be read from occupation matrices at a single \(U\), and its parts show where it comes from.

Take a neutral vacancy in a formally d0 or f0 oxide:

\[
E_f=E_{\rm vac}+\tfrac12E_{\rm O_2}-E_{\rm host}.
\]

Energies are in eV, the natural unit for \(U\). The correction acts on the cation shell alone, so \(E_{\rm O_2}\) does not depend on \(U\). The projectors that define the shell do not depend on \(U\) either. In the rotationally invariant form with one parameter, the correction is

\[
E_U=\frac U2P,\qquad
P=\sum_{i\sigma}{\rm Tr}\,[n_{i\sigma}(1-n_{i\sigma})],
\]

where \(n_{i\sigma}\) is the occupation matrix of cation \(i\) and spin \(\sigma\). In its eigenbasis each orbital of occupation \(\lambda\) costs \((U/2)\lambda(1-\lambda)\). The cost vanishes at \(\lambda=0\) and \(\lambda=1\) and is positive between them.

## The slope is half a difference of penalties

Let \(D_U\) be the self-consistent density matrix at \(U\), and write \(E(U)=E_0[D_U]+(U/2)P[D_U]\), with \(E_0\) the uncorrected functional. The chain rule gives

\[
\frac{dE}{dU}=\frac12P[D_U]
+\frac{\delta E}{\delta D}\cdot\frac{dD_U}{dU}.
\]

The last term vanishes because the energy is stationary under every change of \(D\) allowed at fixed electron number. If the atoms relax, their displacements add nothing, since the forces vanish. A defect cell held at the \(U\)-dependent lattice constant of the host is different: it is under stress, and an extra term \((\partial E/\partial a)(da/dU)\) survives. Without such a term,

\[
\boxed{\;\frac{dE_f}{dU}=\frac12\,(P_{\rm vac}-P_{\rm host})\;}
\]

The formation energy therefore falls when making the vacancy removes more fractional occupation than it creates.

## Contribution 1: the host is not empty

The label d0 counts formal charges. Let an O p orbital at \(\varepsilon_p\) couple by \(t\) to a cation orbital at \(\varepsilon_d\). The potential belonging to \(E_U\) is its derivative with respect to \(n\), namely \(U(\tfrac12-n)\). It raises a nearly empty orbital by about \(U/2\), so the separation is

\[
\Delta=\varepsilon_d-\varepsilon_p+\frac U2 .
\]

To first order in \(t\), the filled orbital becomes \(|p\rangle-(t/\Delta)|d\rangle\). Each oxygen neighbour thus gives the cation orbital an occupation \(t^2/\Delta^2\) per spin, and the neighbours add:

\[
q\simeq\sum_{\rm O}\frac{t^2}{\Delta^2},\qquad q(1-q)\simeq q .
\]

Every cation of the perfect oxide pays this penalty. Removing an oxygen cuts some of the bonds that cause it.

## Contribution 2: the reduced ions are nearly integer

In the host the oxygen is formally O\(^{2-}\), but it leaves as a neutral atom, so two electrons stay behind. In a reducible oxide they can settle on two cations, one on each. An orbital that had occupation \(q\) then has \(\lambda\simeq1\), and its penalty drops from \(q(1-q)\) to nearly zero.

The level of this orbital does fall, since \(U(\tfrac12-\lambda)=-U/2\) at \(\lambda=1\). The total energy does not follow it. The potential contributes \(U(\tfrac12-\lambda)\lambda\) to the sum of orbital energies, whereas the correction to the total energy is

\[
\frac U2(\lambda-\lambda^2)
=U\left(\tfrac12-\lambda\right)\lambda+\frac U2\lambda^2 .
\]

At \(\lambda=1\) the two terms on the right are \(-U/2\) and \(+U/2\), and they cancel. The fall of \(E_f\) is therefore not the fall of the gap level. Both total energies rise with \(U\), since \(P\ge0\); \(E_f\) falls only if the host rises faster, as it does in the model below when the excess electrons are localized.

## A model in which the parts can be counted

Consider a ring of six cations alternating with six oxygens, at fixed geometry. The parameters are round numbers and describe no particular material. Each cation has a σ orbital 5 eV and a π orbital 4 eV above the O p level, with hoppings \(t_\sigma=2\) eV and \(t_\pi=1\) eV to the matching p orbitals on both sides. The uncorrected functional contains \((W/2)\sum_iN_i^2\), where \(N_i\) is the cation charge and \(W=2\) eV. This term includes the repulsion of an electron with itself and so favours spreading, as semilocal functionals tend to do.

Each oxygen brings two p orbitals holding four electrons. The neutral atom takes both orbitals and two of these electrons with it; its third p orbital, a lone pair outside the model, leaves full. The two electrons left behind are given parallel spins. The missing negative ion lowers the levels of the two adjacent cations by \(V=1\) eV.

**Weak mixing.** Here the slope can be found by counting. In the host each cation orbital \(a\) has two oxygen neighbours, so \(q_a=2t_a^2/\Delta_a^2\) per spin. Two spins and two cations beside the site give

\[
P_{\rm before}=8\left(\frac{t_\sigma^2}{\Delta_\sigma^2}
+\frac{t_\pi^2}{\Delta_\pi^2}\right).
\]

After removal, each of these cations has one oxygen neighbour and one excess electron in its spin-up π orbital. The electron raises the other orbitals by \(W\) and the vacancy lowers them by \(V\), so their separation is \(\Delta'_a=\Delta_a+W-V\). Both σ spins and the spin-down π orbital still mix with oxygen:

\[
P_{\rm after}=2\left(\frac{2t_\sigma^2}{\Delta_\sigma'^2}
+\frac{t_\pi^2}{\Delta_\pi'^2}\right).
\]

The filled π orbital adds nothing at this order. Mixing it with filled oxygen orbitals leaves the occupied space unchanged, and leakage to another cation has an amplitude of order \(t^2\), hence a weight of order \(t^4\). The remaining cations keep both neighbours. Half the difference is

\[
\frac{dE_f}{dU}\simeq
-4\left(\frac{t_\sigma^2}{\Delta_\sigma^2}+\frac{t_\pi^2}{\Delta_\pi^2}\right)
+\frac{2t_\sigma^2}{\Delta_\sigma'^2}+\frac{t_\pi^2}{\Delta_\pi'^2}.
\]

With both hoppings reduced tenfold and \(U=4\) eV, the separations are \(\Delta_\sigma=7\), \(\Delta_\pi=6\), \(\Delta'_\sigma=8\) and \(\Delta'_\pi=7\) eV. The formula gives \(-0.00292\) eV per eV. Self-consistent energies give \(-0.00289\), a difference of about 1% of the latter. Without hopping the slope vanishes: integer reduced ions alone produce no fall.

At the full hoppings the formula, which scales as \(t^2\), would give \(-0.29\), about twice the self-consistent slope of \(-0.140\). There the mixing is too strong for leading order, and the self-consistent occupations must be used.

## Weighing the contributions at U = 4 eV

The host occupations per spin are 0.0958 (σ) and 0.0405 (π). Each cation therefore carries

\[
2\,(0.0958\times0.9042+0.0405\times0.9595)=0.251,
\]

and the two beside the site carry 0.502. Their changes, converted to slopes by the factor ½, are as follows.

- **The two orbitals that receive the electrons.** Before, they carry \(2\times0.0405\times0.9595=0.078\); after, with occupation 0.998, they carry 0.004. The slope contribution is \(\tfrac12(0.004-0.078)=-0.037\).
- **The other orbitals of the same two cations.** Before, they carry \(0.502-0.078=0.424\); after, 0.209. The contribution is \(\tfrac12(0.209-0.424)=-0.107\).
- **All other cations.** Their penalty changes by \(+0.008\), which contributes \(+0.004\).

The sum is \(-0.140\) eV per eV, as found from energy differences. About three quarters of it comes from orbitals that hold no excess electron: they lose covalency because a bond is gone and because the reduced ion holds its empty levels higher. The filling of two fractional orbitals supplies the other quarter.

The two total energies rise at different rates. Per eV of \(U\), the host energy rises by 0.753 eV and that of the ring with a vacancy by 0.613 eV, while the highest occupied level of the latter falls by 0.48 eV.

## Why the line is nearly straight

Suppose the solution stays on one branch of local minima. For a small step \(\delta\), the old density matrix is an allowed trial at the new \(U\), so

\[
E(U+\delta)\le E_0[D_U]+\frac{U+\delta}{2}P[D_U]
=E(U)+\frac{\delta}{2}P[D_U].
\]

The curve lies below its tangent, which makes each total energy concave. But \(E_f\) is a difference of two such energies, so its curvature can have either sign. What matters is its size.

If the curvature \(\kappa\) is constant over an interval of length \(L\), the deviation from the chord is \(\tfrac12\kappa x(L-x)\) in magnitude, largest at \(x=L/2\), where it is \(|\kappa|L^2/8\). Since \(|\kappa|L\) is the change of slope across the interval, a slope change equal to a fraction \(r\) of the mean slope bends the line by only \(r/8\) of the total fall.

In weak mixing the host penalty varies as \(\Delta^{-2}\), and \(d\Delta/dU=\tfrac12\), so \(d\ln P/dU=-1/\Delta\). The penalty changes slowly as long as the range of \(U\) is small compared with \(\Delta\).

From \(U=3\) to 6 eV the model slope goes from \(-0.145\) to \(-0.125\). The estimate of the bend is \(0.020\times3/8\simeq0.008\) eV. The computed deviation is also 0.008 eV, or 2% of the fall of 0.409 eV (0.0150 hartree). The penalties are not frozen: the slope changes by 0.020, about 15% of its mean value \(0.409/3=0.136\), and the factor \(1/8\) turns this into a bend of about 2%. The weak-mixing estimate does not set the size of this change, since the mixing is strong. A range of 3 eV is not small against \(\Delta\approx6\) to 8 eV: over the same interval the weak-mixing formula changes the slope by about 46% of its mean, a bend of about 6%. The 2% belongs to the strong hoppings of this model, for which the host penalty falls about half as fast with \(U\).

## When the result fails

**Spread electrons.** Let one electron be shared evenly by \(m\) otherwise empty orbitals on different cations. Each has \(\lambda=1/m\), so

\[
P=m\,\frac1m\left(1-\frac1m\right)=1-\frac1m,
\]

which adds \(+\tfrac12(1-1/m)\) to the slope: 0.25 for two sites and 0.44 for eight. This can outweigh the covalent term.

It does so in the model at \(U=0\). The spin-up π occupations, going inward from the vacancy, are 0.7375, 0.2425 and 0.1647 on each side. These orbitals carry

\[
2\,(0.194+0.184+0.138)=1.03
\]

of penalty, against 0.17 for the same orbitals at \(U=4\) eV. The slope is \(+0.197\) eV per eV; because the electrons are spread, this value depends on the size of the ring (\(+0.27\) for ten cations). Yet with the spins kept parallel, \(E_f\) at \(U=2\) eV is 0.016 eV lower than at \(U=0\), so this curve must first rise and then turn down in between. Parallel spins are not the lowest choice at \(U=0\): a state with equal numbers of up and down electrons lies 0.021 eV lower there and has a steeper positive slope, \(+0.47\), while at \(U=2\) and 4 eV the two spin arrangements have the same energy and slope. A straight line drawn from \(U=0\) would miss this. The linear law belongs to the localized range.

The slope at \(U=2\) eV, \(-0.137\), is also slightly weaker than at 3 eV. Some remaining spread of the excess electrons may be the reason; that is a conjecture.

**Projectors.** Suppose the projector captures only a fraction \(z\) of a filled orbital. The reduced ion then appears fractional, with penalty \(z(1-z)\). For \(z=0.95\), two such orbitals add \(2\times\tfrac12\times0.95\times0.05\simeq+0.05\) to the slope, a third of the model's value in magnitude. A value of \(U\) fitted with one set of projectors therefore need not suit another.

**Interpretation.** The slope measures how the functional penalizes fractional occupation in two different structures, whether it comes from covalency or from spread electrons. A lower \(E_f\) at larger \(U\) is no evidence that it is more accurate. In a real calculation, compare \(P\) in the two cells and inspect the occupations of the reduced ions before extrapolating in \(U\). The numerical output below gives the values for the model.

## Computed results

```
cations in ring: 6
sigma, pi levels above O p: 5.0, 4.0 eV
sigma, pi hopping: 2.0, 1.0 eV
Hartree W, vacancy attraction V: 2.0, 1.0 eV
U (eV), Ef(U)-Ef(3) (eV), dEf/dU (eV per eV):
  0.0  +0.1597  +0.1966
  2.0  +0.1434  -0.1373
  3.0  +0.0000  -0.1452
  4.0  -0.1432  -0.1404
  5.0  -0.2799  -0.1329
  6.0  -0.4088  -0.1248
fall of Ef from U=3 to 6: 0.4088 eV = 0.01502 hartree
largest deviation from chord: 0.0081 eV = 2.0 % of fall
Slopes from energy differences at U=4 (eV per eV):
  host energy +0.7529, vacancy energy +0.6125
  difference -0.1404
  highest occupied level -0.4809
Occupations per spin at U=4:
  host sigma 0.0958, host pi 0.0405
reduced-ion pi spin-up occupation at U=4: 0.9980
  pi spin-up on next two cations: 0.0456, 0.0406
reduced-ion pi spin-up occupation at U=0: 0.7375
  pi spin-up on next two cations: 0.2425, 0.1647
Penalty sums P at U=4 (no unit):
  whole host 1.5059, whole vacancy ring 1.2251
  two cations beside the site, in host 0.5020
  same two: orbitals holding excess electrons 0.0040
  same two: all their other orbitals 0.2093
  change on the other cations +0.0079
weak mixing (hopping x 0.1), U=4, slope (eV per eV):
  energies -0.002890, formula -0.002922
slope without covalency: 0.0e+00 eV per eV
slope at U=4 with 10 cations: -0.1404 eV per eV
slope of one electron spread over 2 sites: 0.2500
slope of one electron spread over 4 sites: 0.3750
slope of one electron spread over 8 sites: 0.4375
```
